**Equator contact and reversal of an axial macrospin**

The program tests the statement that, for a symmetric high barrier, the mean time to first reach the equator is half the mean reversal time. Here \(x=\cos\theta\), the energy is \(-KVx^2\), \(\sigma=KV/kT\), \(D\) is the rotational diffusion rate, and reversal means going from \(x=a\) to \(x=-a\). Symbolic algebra asserts that the stochastic Landau–Lifshitz–Gilbert equation gives the diffusion equation used for \(x\). A three-dimensional simulation at \(\sigma=2\) is compared with both passage-time formulas and with a return probability of one half; it gives 0.490. Finite-volume solutions test the mean times, their difference and the three retention probabilities, and a Legendre-basis diagonalization tests the relaxation rate. The output shows the time ratio rising from 0.374 at \(\sigma=2\) to 0.49979 at \(\sigma=10\). For the model device, with \(\sigma=51.2\), it gives a reversal time of \(1.95\times10^5\) years and 51 wrong bits per million after ten years, against 102 that have touched the equator. It also sizes the effects of heating, a stray field, a slightly elliptic shape (modelled as an ellipsoid) and quantum noise. The domain-wall figure of 75.3 \(kT\) is the energy of a complete wall across the diameter, not the lowest barrier for non-uniform reversal. With these parameters a 30 nm layer is already wide enough for a non-uniform path to have a lower barrier than uniform rotation. The macrospin value of 51.2 \(kT\) therefore overestimates the barrier of such a layer, and the reversal time above is too long for it.

## Numerical verification

```python
# Result under test: for an axial macrospin with energy -K V x^2 (x = cos theta),
# the mean first-passage time to the equator tends to half the mean reversal time
# when sigma = K V / kT is large. Reversal means going from x = a to x = -a.
# D is the rotational diffusion rate; times without a unit are in units of 1/D.
# alpha: damping, gamma: gyromagnetic ratio, mu: total moment, h: bias/B_k.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import minimize_scalar
from scipy.special import dawsn, elliprd, erf

WELL = 0.9
GAUSS_X, GAUSS_W = np.polynomial.legendre.leggauss(240)


def mean_passage(sigma, start, target, bias=0.0):
    """Double-integral formula for the mean first-passage time, start > target."""
    y = target + (start - target) * (GAUSS_X + 1) / 2
    z = y[:, None] + (1 - y[:, None]) * (GAUSS_X + 1) / 2

    def energy(x):
        return -sigma * x**2 + 2 * sigma * bias * x

    inner = (np.exp(energy(y)[:, None] - energy(z)) @ GAUSS_W) * (1 - y) / 2
    return (start - target) / 2 * np.sum(GAUSS_W * inner / (1 - y**2))


def intrawell_difference(sigma, a):
    """Formula for reversal time minus twice the equator time."""
    root = np.sqrt(sigma)
    return 2 * quad(lambda y: dawsn(root * y) / (root * (1 - y * y)), 0, a)[0]


def finite_volume(sigma, left, cells, absorbing):
    """Diffusion on [left, 1]: stiffness and mass of a finite-volume grid."""
    offset = 1.0 if absorbing else 0.5
    step = (1 - left) / (cells - 0.5 + offset)
    nodes = left + (np.arange(cells) + offset) * step
    faces = nodes - step / 2
    link = np.maximum(1 - faces**2, 0) * np.exp(sigma * (faces**2 - 1)) / step
    diagonal = link + np.append(link[1:], 0)
    mass = step * np.exp(sigma * (nodes**2 - 1))
    return nodes, diagonal, -link[1:], mass


def grid_passage(sigma, start, target, cells=4000):
    """Mean first-passage time from a linear solve of the diffusion generator."""
    nodes, diagonal, off, mass = finite_volume(sigma, target, cells, True)
    bands = np.zeros((3, cells))
    bands[0, 1:], bands[1], bands[2, :-1] = off, diagonal, off
    return np.interp(start, nodes, solve_banded((1, 1), bands, mass))


def grid_probability(sigma, left, absorbing, time, cells=400):
    """Cell probabilities at a given time after a start near x = WELL."""
    nodes, diagonal, off, mass = finite_volume(sigma, left, cells, absorbing)
    rates, modes = eigh_tridiagonal(diagonal / mass,
                                    off / np.sqrt(mass[:-1] * mass[1:]))
    s = np.argmin(abs(nodes - WELL))
    prob = (modes * np.exp(-rates * time)) @ modes[s] * np.sqrt(mass / mass[s])
    return nodes, prob


# --- The stochastic LLG equation gives a closed diffusion in x ---
mx, my, mz = sp.symbols("mx my mz", real=True)
al, ga, mom, kt, bk = sp.symbols("alpha gamma mu kT Bk", positive=True)
theta, phi = sp.symbols("theta phi", real=True)
spin = sp.Matrix([mx, my, mz])


def llg_symbolic(field):
    torque = spin.cross(field)
    return -ga / (1 + al**2) * (torque + al * spin.cross(torque))


noise_power = 2 * al * kt / (ga * mom)
noise_cols = [llg_symbolic(sp.eye(3)[:, k]) for k in range(3)]
drift = llg_symbolic(sp.Matrix([0, 0, bk * mz]))[2]
drift += noise_power / 2 * sum(col[j] * sp.diff(col[2], spin[j])
                               for col in noise_cols for j in range(3))
spread = noise_power * sum(col[2]**2 for col in noise_cols)
d_sym = al * ga * kt / (mom * (1 + al**2))
sigma_sym = mom * bk / (2 * kt)
drift_claim = d_sym * (2 * sigma_sym * mz * (1 - mz**2) - 2 * mz)
spread_claim = 2 * d_sym * (1 - mz**2)
on_sphere = {mx: sp.sin(theta) * sp.cos(phi), my: sp.sin(theta) * sp.sin(phi),
             mz: sp.cos(theta)}
assert sp.simplify((drift - drift_claim).subs(on_sphere)) == 0
assert sp.simplify((spread - spread_claim).subs(on_sphere)) == 0

# --- Simulation of the full three-dimensional stochastic equation ---
SIM_SIGMA, SIM_ALPHA, SIM_DT, WALKERS = 2.0, 0.3, 1e-3, 4000
rng = np.random.default_rng(7)


def cross(u, v):
    return np.array([u[1] * v[2] - u[2] * v[1], u[2] * v[0] - u[0] * v[2],
                     u[0] * v[1] - u[1] * v[0]])


def llg_step(m, kick):
    field = kick.copy()
    field[2] += 2 * SIM_SIGMA / SIM_ALPHA * m[2] * SIM_DT
    torque = cross(m, field)
    return -(torque + SIM_ALPHA * cross(m, torque))


# Discrete sampling misses brief contacts; this standard boundary shift
# (0.5826 of one step's spread) removes the leading error.
shift_eq = 0.5826 * np.sqrt(2 * SIM_DT)
shift_well = 0.5826 * np.sqrt(2 * SIM_DT * (1 - WELL**2))
m = np.zeros((3, WALKERS))
m[0], m[2] = np.sqrt(1 - WELL**2), WELL
label = np.arange(WALKERS)
t_touch = np.full(WALKERS, np.nan)
t_reverse = np.full(WALKERS, np.nan)
went_back = np.full(WALKERS, -1)
kick_size = np.sqrt(2 * SIM_DT / (1 + SIM_ALPHA**2))
for count in range(1, 100001):
    kick = kick_size * rng.standard_normal(m.shape)
    first = llg_step(m, kick)
    m = m + (first + llg_step(m + first, kick)) / 2
    m /= np.sqrt(m[0]**2 + m[1]**2 + m[2]**2)
    x = m[2]
    new_touch = np.isnan(t_touch[label]) & (x <= shift_eq)
    t_touch[label[new_touch]] = count * SIM_DT
    undecided = ~np.isnan(t_touch[label]) & (went_back[label] < 0)
    went_back[label[undecided & (x >= WELL - shift_well)]] = 1
    done = x <= -WELL + shift_well
    went_back[label[undecided & done]] = 0
    if done.any():
        t_reverse[label[done]] = count * SIM_DT
        m, label = m[:, ~done], label[~done]
        if label.size == 0:
            break
assert label.size == 0
sim_eq, sim_rev = t_touch.mean(), t_reverse.mean()
back_fraction = np.mean(went_back == 1)
formula_eq = mean_passage(SIM_SIGMA, WELL, 0)
formula_rev = mean_passage(SIM_SIGMA, WELL, -WELL)
# Statistical errors are about 1.5 percent (times) and 0.008 (fraction).
assert abs(sim_eq / formula_eq - 1) < 0.07
assert abs(sim_rev / formula_rev - 1) < 0.07
assert abs(back_fraction - 0.5) < 0.035

# --- Mean times and their exact difference against the grid solution ---
grid_eq, grid_rev = grid_passage(4, WELL, 0), grid_passage(4, WELL, -WELL)
assert abs(grid_eq / mean_passage(4, WELL, 0) - 1) < 1e-4
assert abs(grid_rev / mean_passage(4, WELL, -WELL) - 1) < 1e-4
grid_diff = grid_rev - 2 * grid_eq
assert abs(grid_diff / intrawell_difference(4, WELL) - 1) < 2e-3
z_norm = 2 * quad(lambda z: np.exp(4 * z * z), 0, 1)[0]
half_barrier = quad(lambda y: np.exp(-4 * y * y) / (1 - y * y), 0, WELL)[0]
assert abs(grid_rev / (z_norm * half_barrier) - 1) < 1e-4

# --- Relaxation rate of the full sphere in a Legendre basis ---
TEST_SIGMA = 10.0
size = 100
ell = np.arange(size + 4)
coupling = (ell[:-1] + 1) / np.sqrt((2 * ell[:-1] + 1) * (2 * ell[:-1] + 3))
x_matrix = np.diag(coupling, 1) + np.diag(coupling, -1)
x2 = x_matrix @ x_matrix
operator = (np.diag(ell * (ell + 1.0)) + TEST_SIGMA * (np.eye(size + 4) - 3 * x2)
            + TEST_SIGMA**2 * (x2 - x2 @ x2))[:size, :size]
levels = np.linalg.eigvalsh(operator)
relax_rate = levels[1]
assert abs(levels[0]) < 1e-9
_, diagonal, off, mass = finite_volume(TEST_SIGMA, 0.0, 2000, True)
absorb_rate = eigh_tridiagonal(diagonal / mass, off / np.sqrt(mass[:-1] * mass[1:]),
                               eigvals_only=True, select="i", select_range=(0, 0))[0]
assert abs(absorb_rate / relax_rate - 1) < 2e-4
test_eq = mean_passage(TEST_SIGMA, WELL, 0)
test_rev = mean_passage(TEST_SIGMA, WELL, -WELL)
assert abs(relax_rate * test_eq - 1) < 2e-3
assert abs(relax_rate * test_rev - 2) < 4e-3

# --- Three different probabilities, from the time-dependent diffusion ---
for fraction in (0.05, 0.5, 1.5):
    t = fraction * test_rev
    touched = 1 - grid_probability(TEST_SIGMA, 0.0, True, t)[1].sum()
    reversed_once = 1 - grid_probability(TEST_SIGMA, -WELL, True, t)[1].sum()
    nodes, prob = grid_probability(TEST_SIGMA, -1.0, False, t)
    wrong = prob[nodes < 0].sum()
    assert abs(touched - (1 - np.exp(-t / test_eq))) < 1.5e-3
    assert abs(reversed_once - (1 - np.exp(-t / test_rev))) < 1.5e-3
    assert abs(wrong - (1 - np.exp(-2 * t / test_rev)) / 2) < 1.5e-3
    if fraction == 0.05:
        early = (touched, reversed_once, wrong)

# --- Worked example: perpendicular free layer, round model parameters ---
diameter, thickness = 30e-9, 1.5e-9
anisotropy, magnetization, damping, temperature = 2.0e5, 1.0e6, 0.01, 300.0
gyro = const.physical_constants["electron gyromag. ratio"][0]
volume = np.pi * diameter**2 / 4 * thickness
moment = magnetization * volume
thermal = const.k * temperature
year = const.Julian_year


def device(temp, k_density):
    barrier = k_density * volume / (const.k * temp)
    rate = damping * gyro * const.k * temp / (moment * (1 + damping**2))
    return barrier, rate


sigma, diff_rate = device(temperature, anisotropy)
time_eq = mean_passage(sigma, WELL, 0) / diff_rate
time_rev = mean_passage(sigma, WELL, -WELL) / diff_rate
assert abs(time_eq / time_rev - 0.5) < 1e-8
spread_a = max(abs(mean_passage(sigma, a, -a) / diff_rate / time_rev - 1)
               for a in (0.7, 0.8, 0.99))
assert spread_a < 1e-8
leading = np.sqrt(np.pi) / 2 * np.exp(sigma) / sigma**1.5 / diff_rate
assert abs(time_rev / leading - 1 - 1 / sigma) < 3 / sigma**2
difference = intrawell_difference(sigma, WELL) / diff_rate
storage = 10 * year
bits = 1e6
wrong_bits = -bits * np.expm1(-2 * storage / time_rev) / 2
touched_bits = -bits * np.expm1(-storage / time_eq)

# --- Sizes of neglected effects ---
hot = 358.0
sigma_hot, rate_hot = device(hot, anisotropy)
hot_rev = mean_passage(sigma_hot, WELL, -WELL) / rate_hot
sigma_soft, rate_soft = device(hot, 0.9 * anisotropy)
soft_rev = mean_passage(sigma_soft, WELL, -WELL) / rate_soft
aniso_field = 2 * anisotropy / magnetization
stray = 5e-3
bias = stray / aniso_field
bias_rev = mean_passage(sigma, WELL, -WELL, bias)
ratio_equator = mean_passage(sigma, WELL, 0, bias) / bias_rev
ratio_top = mean_passage(sigma, WELL, bias, bias) / bias_rev
shortening = time_rev * diff_rate / bias_rev
assert abs(ratio_equator - (1 + erf(bias * np.sqrt(sigma))) / 2) < 5e-3
assert abs(ratio_top - 0.5) < 5e-3
assert abs(shortening / np.exp(sigma * (2 * bias - bias**2)) - 1) < 0.03

# Elliptic distortion, with the disc replaced by an ellipsoid of equal axes.
semi = np.array([1.005 * diameter / 2, 0.995 * diameter / 2, thickness / 2]) * 1e9
sq = semi**2
demag = np.array([elliprd(sq[(i + 1) % 3], sq[(i + 2) % 3], sq[i])
                  for i in range(3)]) * semi.prod() / 3
assert abs(demag.sum() - 1) < 1e-9
in_plane = const.mu_0 * magnetization**2 / 2 * (demag[1] - demag[0])
kappa = in_plane / anisotropy
edge = np.sqrt(kappa / (1 + kappa))


def lossless(_, s):
    return -np.cross(s, [-2 * kappa * s[0], 0.0, 2 * s[2]])


lowest = []
for factor in (0.9, 1.1):
    z0 = factor * edge
    orbit = solve_ivp(lossless, (0, 600), [np.sqrt(1 - z0**2), 0, z0],
                      rtol=1e-9, atol=1e-11, max_step=2.0)
    lowest.append(orbit.y[2].min())
assert lowest[0] < 0 < lowest[1]

exchange = 15e-12
wall_density = 4 * np.sqrt(exchange * anisotropy)
sech2 = quad(lambda u: 1 / np.cosh(u)**2, -30, 30)[0]
best_wall = minimize_scalar(
    lambda w: sech2 * (exchange / (w * 1e-9) + anisotropy * w * 1e-9),
    bounds=(1, 50), method="bounded").fun
assert abs(best_wall / wall_density - 1) < 1e-6
wall_barrier = wall_density * diameter * thickness / thermal
quantum_ratio = const.hbar * gyro * aniso_field / thermal

print("SIMULATION, sigma = %.1f, damping %.1f, a = %.1f" % (SIM_SIGMA, SIM_ALPHA, WELL))
print("equator time, simulated / formula: %.3f / %.3f (1/D)" % (sim_eq, formula_eq))
print("reversal time, simulated / formula: %.3f / %.3f (1/D)" % (sim_rev, formula_rev))
print("fraction returning after first contact: %.3f" % back_fraction)
print("RATIO equator time / reversal time")
for s in (2, 5, 10, 20):
    print("sigma %2d: %.6f" % (s, mean_passage(s, WELL, 0) / mean_passage(s, WELL, -WELL)))
print("CHECK AT sigma = %.0f" % TEST_SIGMA)
print("equator time: %.3f (1/D)" % test_eq)
print("reversal time: %.3f (1/D)" % test_rev)
print("relaxation rate, full sphere: %.6e D" % relax_rate)
print("decay rate, absorbing equator: %.6e D" % absorb_rate)
print("relaxation rate x equator time: %.5f" % (relax_rate * test_eq))
print("relaxation rate x reversal time: %.5f" % (relax_rate * test_rev))
print("at 0.05 reversal times: touched %.4f" % early[0])
print("  reversed at least once %.4f, found wrong %.4f" % early[1:])
print("DEVICE INPUTS")
print("diameter %.0f nm, thickness %.1f nm" % (diameter * 1e9, thickness * 1e9))
print("anisotropy %.2f MJ/m3, magnetization %.1f MA/m" % (anisotropy / 1e6, magnetization / 1e6))
print("damping %.2f, temperature %.0f K" % (damping, temperature))
print("DEVICE RESULTS")
print("volume: %.1f nm3" % (volume * 1e27))
print("barrier: %.3f eV = %.2f kT" % (anisotropy * volume / const.e, sigma))
print("diffusion rate D: %.3e 1/s" % diff_rate)
print("mean time to equator: %.3e s = %.3e years" % (time_eq, time_eq / year))
print("mean reversal time: %.3e s = %.3e years" % (time_rev, time_rev / year))
print("leading high-barrier formula: %.3e years" % (leading / year))
print("reversal time minus twice equator time, for a as in the simulation: %.2f ns" % (difference * 1e9))
print("wrong bits per million after 10 years: %.1f" % wrong_bits)
print("bits that touched the equator: %.1f" % touched_bits)
print("NEGLECTED EFFECTS")
print("reversal time at %.0f K: %.1f years" % (hot, hot_rev / year))
print("same with 10%% less anisotropy: %.2f years" % (soft_rev / year))
print("anisotropy field: %.2f T; stray field: %.0f mT" % (aniso_field, stray * 1e3))
print("stray field shortens reversal time by factor %.2f" % shortening)
print("biased ratio, equator: %.4f; true top: %.4f" % (ratio_equator, ratio_top))
print("1%% elliptic ellipsoid, in-plane barrier: %.3f kT" % (in_plane * volume / thermal))
print("precession zone half-width in x: %.4f" % edge)
print("thermal barrier width 1/sqrt(sigma): %.4f" % (1 / np.sqrt(sigma)))
print("exchange stiffness: %.0f pJ/m" % (exchange * 1e12))
print("energy of a complete domain wall: %.1f kT" % wall_barrier)
print("precession quantum / kT: %.5f" % quantum_ratio)
print("verified")
```

Running it gives:

```
SIMULATION, sigma = 2.0, damping 0.3, a = 0.9
equator time, simulated / formula: 1.422 / 1.379 (1/D)
reversal time, simulated / formula: 3.655 / 3.682 (1/D)
fraction returning after first contact: 0.490
RATIO equator time / reversal time
sigma  2: 0.374475
sigma  5: 0.483454
sigma 10: 0.499790
sigma 20: 0.500000
CHECK AT sigma = 10
equator time: 347.008 (1/D)
reversal time: 694.309 (1/D)
relaxation rate, full sphere: 2.882167e-03 D
decay rate, absorbing equator: 2.882178e-03 D
relaxation rate x equator time: 1.00014
relaxation rate x reversal time: 2.00111
at 0.05 reversal times: touched 0.0951
  reversed at least once 0.0485, found wrong 0.0476
DEVICE INPUTS
diameter 30 nm, thickness 1.5 nm
anisotropy 0.20 MJ/m3, magnetization 1.0 MA/m
damping 0.01, temperature 300 K
DEVICE RESULTS
volume: 1060.3 nm3
barrier: 1.324 eV = 51.20 kT
diffusion rate D: 6.878e+06 1/s
mean time to equator: 3.081e+12 s = 9.763e+04 years
mean reversal time: 6.162e+12 s = 1.953e+05 years
leading high-barrier formula: 1.914e+05 years
reversal time minus twice equator time, for a as in the simulation: 10.49 ns
wrong bits per million after 10 years: 51.2
bits that touched the equator: 102.4
NEGLECTED EFFECTS
reversal time at 358 K: 53.5 years
same with 10% less anisotropy: 0.86 years
anisotropy field: 0.40 T; stray field: 5 mT
stray field shortens reversal time by factor 3.52
biased ratio, equator: 0.5508; true top: 0.5010
1% elliptic ellipsoid, in-plane barrier: 0.087 kT
precession zone half-width in x: 0.0412
thermal barrier width 1/sqrt(sigma): 0.1398
exchange stiffness: 15 pJ/m
energy of a complete domain wall: 75.3 kT
precession quantum / kT: 0.00179
verified
```
